# Shubnikov–de Haas Period and Spin-Valley Degeneracy of an Inversion Layer: verification in Python

```python
# Result under test: in a two-dimensional inversion layer of fixed density n,
# conductivity minima are periodic in 1/B with period g/(2 pi n) (atomic units),
# so g = 2 pi n * period. g: number of unresolved, equally filled spin-valley
# components; B: perpendicular field; m: effective mass; wc = B/m: cyclotron
# energy; tau: scattering time; kt: thermal energy; mu: chemical potential.
# Atomic units inside (hbar = m_e = |e| = 4 pi eps0 = 1), converted for printing.
import numpy as np
from scipy import constants as sc
from scipy.special import ndtr, ai_zeros
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.linalg import eigvalsh, eigh_tridiagonal
from scipy.signal import argrelmin

PI = np.pi
BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
HARTREE_EV = HARTREE / sc.e
MEV = 1e-3 / HARTREE_EV
KELVIN = sc.k / HARTREE
TESLA = sc.e * BOHR**2 / sc.hbar
PER_CM2 = (100 * BOHR)**2
NM = 1e-9 / BOHR
MV_PER_CM = HARTREE_EV / BOHR / 1e8      # one atomic unit of electric field

# Thermal average: nodes in (E - mu)/kt with weight -df/dE
NODES = np.linspace(-18, 18, 73)
WEIGHTS = 0.5 / (4 * np.cosh(NODES / 2)**2)


def ladder(mu, b, mass, tau, kt, offsets, n_levels):
    """Energies from each component's edge, scaled level distances, level width."""
    wc = b / mass
    width = np.sqrt(wc / (2 * PI * tau))
    rel = mu + kt * NODES[None, :] - offsets[:, None]
    z = (rel[:, :, None] - wc * (np.arange(n_levels) + 0.5)) / width
    return rel, z, width


def density(mu, b, mass, tau, kt, offsets, n_levels):
    z = ladder(mu, b, mass, tau, kt, offsets, n_levels)[1]
    return b / (2 * PI) * np.sum(WEIGHTS * ndtr(z).sum(axis=2))


def component_dos(mu, b, mass, tau, kt, offsets, n_levels):
    rel, z, width = ladder(mu, b, mass, tau, kt, offsets, n_levels)
    dos = np.exp(-z**2 / 2).sum(axis=2) * b / (2 * PI * width * np.sqrt(2 * PI))
    return rel, dos


def relative_conductivity(b, n, mass, tau, kt, offsets):
    """sigma_xx at fixed density divided by its smooth Drude value."""
    n_comp = len(offsets)
    n_levels = int(2 * PI * n / (b * n_comp)) + 14
    fermi = 2 * PI * n / (mass * n_comp)
    wc = b / mass
    args = (b, mass, tau, kt, offsets, n_levels)
    mu = brentq(lambda u: density(u, *args) - n, fermi - 2 * wc, fermi + 2 * wc)
    rel, dos = component_dos(mu, *args)
    dos0 = mass / (2 * PI)
    x2 = (wc * tau)**2
    local = dos0 * rel * (1 + x2) * dos**2 / (dos**2 + x2 * dos0**2)
    return np.sum(WEIGHTS * local) / n


def find_minima(inv_b, n, mass, tau, kt, offset_rule):
    y = np.array([relative_conductivity(1 / x, n, mass, tau, kt, offset_rule(1 / x))
                  for x in inv_b])
    i = argrelmin(y)[0]
    step = inv_b[1] - inv_b[0]
    shift = 0.5 * step * (y[i - 1] - y[i + 1]) / (y[i - 1] - 2 * y[i] + y[i + 1])
    return inv_b[i] + shift, y


def fitted_period(positions):
    return np.polyfit(np.arange(len(positions)), positions, 1)[0]


# ---- Test: zero-field state count for an elliptic band (unit box)
mx, my = 1.0, 2.0
j = np.arange(-160, 161)
kx, ky = np.meshgrid(2 * PI * j, 2 * PI * j)
e_test = (2 * PI * 100)**2 / 2
count = np.sum(kx**2 / (2 * mx) + ky**2 / (2 * my) < e_test)
assert abs(count / (np.sqrt(mx * my) * e_test / (2 * PI)) - 1) < 5e-3

# ---- Test: Landau degeneracy and spacing from a lattice torus with flux
len_x, len_y = 80, 12
hop_x = np.roll(np.eye(len_x), 1, axis=0)
hop_y = np.roll(np.eye(len_y), 1, axis=0)
gap_ratio, lattice_counts = [], []
for k in (1, 2):
    b_lat = 2 * PI * k / len_x
    flux_quanta = k * len_y
    phase = np.diag(np.exp(1j * b_lat * np.arange(len_x)))
    ham = -np.kron(hop_x, np.eye(len_y)) / (2 * mx) - np.kron(phase, hop_y) / (2 * my)
    ham = ham + ham.conj().T + (1 / mx + 1 / my) * np.eye(len_x * len_y)
    levels = eigvalsh(ham)
    wc_lat = b_lat / np.sqrt(mx * my)
    first = int(np.sum(levels < levels[0] + 0.5 * wc_lat))
    two = int(np.sum(levels < levels[0] + 1.5 * wc_lat))
    assert first == flux_quanta and two == 2 * flux_quanta
    lattice_counts.append((flux_quanta, first))
    gap_ratio.append((levels[first] - levels[0]) / wc_lat)
# lattice error is linear in the flux per cell: remove it by extrapolation
gap_limit = 2 * gap_ratio[0] - gap_ratio[1]
assert abs(gap_limit - 1) < 3e-3

# ---- Test: diffusion constant from the decaying, rotating velocity correlation
for x in (0.5, 2.0, 5.0):
    integral = quad(lambda t: np.cos(x * t) * np.exp(-t), 0, 40, limit=300)[0]
    assert abs(integral - 1 / (1 + x * x)) < 1e-7

# ---- Example parameters (round, rough regime of a (100) silicon inversion layer)
n_cm2, mass, mobility_cm2, temp = 3.0e12, 0.19, 1.0e4, 1.5
g_factor, valley_mev = 2.0, 0.2
b_low, b_high, b_mid = 2.0, 5.0, 3.0
n = n_cm2 * PER_CM2
mobility = mobility_cm2 * 1e-4 / TESLA
tau = mass * mobility
kt = temp * KELVIN
valley = valley_mev * MEV
SPIN = np.array([1, 1, -1, -1])
VALLEY = np.array([1, -1, 1, -1])


def four_components(b):
    return SPIN * g_factor * b / 4 + VALLEY * valley / 2


def one_valley(b):
    return np.array([1, -1]) * g_factor * b / 4


def resolved_spin(b):
    return SPIN * (b / mass) / 4


# ---- Test: harmonics of the density of states, and density at mu = N wc
b = b_mid * TESLA
wc = b / mass
offs = four_components(b)
mus = (10 + np.arange(64) / 64) * wc
dos_t = np.array([np.sum(WEIGHTS * component_dos(u, b, mass, tau, kt, offs, 32)[1])
                  for u in mus]) / (4 * mass / (2 * PI))


def factors(s, g_star, kt_value):
    x = 2 * PI**2 * s * kt_value / wc
    return (x / np.sinh(x), np.exp(-PI * s * s / (wc * tau)),
            np.cos(PI * s * g_star * mass / 2), np.cos(PI * s * valley / wc))


for s in (1, 2):
    measured = 2 * np.mean(dos_t * np.cos(2 * PI * s * mus / wc))
    assert abs(measured - 2 * (-1)**s * np.prod(factors(s, g_factor, kt))) < 1e-5
for filled in (7, 10, 13):
    got = density(filled * wc, b, mass, tau, kt, offs, 40)
    assert abs(got / (4 * filled * b / (2 * PI)) - 1) < 1e-6

# ---- Main test: period read from simulated conductivity at fixed density
inv_b = np.linspace(1 / b_high, 1 / b_low, 500) / TESLA
minima, trace = find_minima(inv_b, n, mass, tau, kt, four_components)
period = fitted_period(minima)
g_found = 2 * PI * n * period
assert abs(g_found - 4) < 0.04
filling = 2 * PI * n * minima
index = np.rint(filling / 4).astype(int)
assert np.all(np.diff(index) == 1) and np.max(np.abs(filling - 4 * index)) < 0.2

g_one_valley = 2 * PI * n * fitted_period(
    find_minima(inv_b, n, mass, tau, kt, one_valley)[0])
assert abs(g_one_valley - 2) < 0.02
heavy = 0.30
g_heavy = 2 * PI * n * fitted_period(
    find_minima(inv_b, n, heavy, heavy * mobility, kt, four_components)[0])
assert abs(g_heavy - 4) < 0.04
clean_factor, cold = 3.0, 0.5
g_resolved = 2 * PI * n * fitted_period(
    find_minima(inv_b, n, mass, clean_factor * tau, cold * KELVIN, resolved_spin)[0])
assert abs(g_resolved - 2) < 0.04

# SI form against the simulated period
period_si = period / (1 / TESLA)
predicted = {g: g * sc.e / (sc.h * n_cm2 * 1e4) for g in (1, 2, 4)}
assert abs(period_si / predicted[4] - 1) < 0.01

# ---- Size of neglected effects
# Subband gaps are for a constant-field triangular well, which overstates them:
# a self-consistent Hartree well gives about 20 meV, close to the Fermi energy,
# so the assertion on the gaps tests the triangular well only.
eps_si, eps_ox, n_depl_cm2, oxide_nm = 11.7, 3.9, 1.0e11, 50.0
mz_low, mz_other, threshold_error = 0.92, 0.19, 0.2
n_depl = n_depl_cm2 * PER_CM2
well_field = 4 * PI * (n_depl + n / 2) / eps_si


def well_levels(mz):
    scale = (2 * mz * well_field)**(-1 / 3)
    z = np.linspace(0, 14 * scale, 2001)[1:-1]
    h = z[1] - z[0]
    e = eigh_tridiagonal(1 / (mz * h * h) + well_field * z,
                         np.full(len(z) - 1, -0.5 / (mz * h * h)),
                         eigvals_only=True, select="i", select_range=(0, 1))
    airy = -ai_zeros(2)[0] * (well_field**2 / (2 * mz))**(1 / 3)
    assert np.allclose(e, airy, rtol=1e-3)
    return e


low, other = well_levels(mz_low), well_levels(mz_other)
fermi = 2 * PI * n / (4 * mass)
gap_same, gap_other = low[1] - low[0], other[0] - low[0]
assert min(gap_same, gap_other) > fermi + 10 * kt
oxide_field = 4 * PI * (n + n_depl) / eps_ox * MV_PER_CM
overdrive = 4 * PI * n * oxide_nm * NM / eps_ox * HARTREE_EV
f_t, f_d, f_s, f_v = factors(1, g_factor, kt)

print(f"density n = {n_cm2:.2e} cm^-2; mass = {mass} m_e")
print(f"mobility = {mobility_cm2:.1e} cm2/Vs; temperature = {temp} K")
print(f"field range = {b_low} to {b_high} T")
print(f"lattice: flux quanta, states in lowest level = {lattice_counts}")
print(f"lattice: level spacing / wc, extrapolated = {gap_limit:.4f}")
print(f"Fermi energy (g = 4) = {fermi / MEV:.2f} meV")
print(f"cyclotron energy at {b_mid} T = {wc / MEV:.3f} meV")
print(f"thermal energy kT = {kt / MEV:.3f} meV")
print(f"level width (std. dev.) at {b_mid} T = "
      f"{np.sqrt(wc / (2 * PI * tau)) / MEV:.3f} meV")
print(f"wc*tau at {b_low} T, {b_high} T = "
      f"{mobility * b_low * TESLA:.2f}, {mobility * b_high * TESLA:.2f}")
print("simulated minima: N, 1/B (1/T), filling 2 pi n/B")
for num, pos, fill in zip(index, minima, filling):
    print(f"  {num:2d}  {pos * TESLA:.5f}  {fill:.3f}")
print(f"relative conductivity, lowest and highest = {trace.min():.3f}, {trace.max():.3f}")
print(f"fitted period = {period_si:.5f} 1/T = {period:.4e} atomic units")
for g, value in predicted.items():
    print(f"predicted period for g = {g}: {value:.5f} 1/T")
print(f"degeneracy from simulated period = {g_found:.3f}")
print(f"same, one valley only = {g_one_valley:.3f}")
print(f"same as first, mass {heavy} m_e = {g_heavy:.3f}")
print(f"resolved spin (splitting wc/2, tau x {clean_factor:.0f}, {cold} K): "
      f"g = {g_resolved:.3f}")
print(f"first-harmonic factors at {b_mid} T: thermal {f_t:.3f}, disorder {f_d:.3f}")
print(f"  spin (g* = {g_factor}) {f_s:.3f}, valley ({valley_mev} meV) {f_v:.3f}")
print(f"Zeeman splitting at {b_mid} T = {g_factor * b / 2 / MEV:.3f} meV")
print(f"spin factor if g* = 4: {factors(1, 4.0, kt)[2]:.3f}")
print(f"g* at which first harmonic vanishes = {1 / mass:.2f}")
print(f"thermal factor at 77 K, {b_mid} T = {factors(1, g_factor, 77 * KELVIN)[0]:.1e}")
print(f"depletion density (assumed) = {n_depl_cm2:.1e} cm^-2")
print(f"normal masses: lowest valleys {mz_low}, other valleys {mz_other} m_e")
print(f"mean field in well = {well_field * MV_PER_CM:.3f} MV/cm")
print(f"constant-field well: next subband, same valleys = {gap_same / MEV:.1f} meV above lowest")
print(f"constant-field well: lowest subband, other valleys = {gap_other / MEV:.1f} meV above lowest")
print(f"oxide thickness = {oxide_nm} nm; oxide field = {oxide_field:.2f} MV/cm")
print(f"oxide part of gate voltage above threshold = {overdrive:.2f} V")
print(f"error in g from {threshold_error} V threshold error = "
      f"{4 * threshold_error / overdrive:.3f}")
print("PASS")
```

Output:

```
density n = 3.00e+12 cm^-2; mass = 0.19 m_e
mobility = 1.0e+04 cm2/Vs; temperature = 1.5 K
field range = 2.0 to 5.0 T
lattice: flux quanta, states in lowest level = [(12, 12), (24, 24)]
lattice: level spacing / wc, extrapolated = 0.9999
Fermi energy (g = 4) = 18.90 meV
cyclotron energy at 3.0 T = 1.828 meV
thermal energy kT = 0.129 meV
level width (std. dev.) at 3.0 T = 0.421 meV
wc*tau at 2.0 T, 5.0 T = 2.00, 5.00
simulated minima: N, 1/B (1/T), filling 2 pi n/B
   7  0.22564  27.996
   8  0.25786  31.992
   9  0.29008  35.991
  10  0.32230  39.988
  11  0.35452  43.986
  12  0.38674  47.983
  13  0.41896  51.980
  14  0.45118  55.978
  15  0.48340  59.975
relative conductivity, lowest and highest = 0.191, 2.963
fitted period = 0.03222 1/T = 7.5733e+03 atomic units
predicted period for g = 1: 0.00806 1/T
predicted period for g = 2: 0.01612 1/T
predicted period for g = 4: 0.03224 1/T
degeneracy from simulated period = 3.998
same, one valley only = 2.000
same as first, mass 0.3 m_e = 3.997
resolved spin (splitting wc/2, tau x 3, 0.5 K): g = 2.000
first-harmonic factors at 3.0 T: thermal 0.736, disorder 0.351
  spin (g* = 2.0) 0.827, valley (0.2 meV) 0.942
Zeeman splitting at 3.0 T = 0.347 meV
spin factor if g* = 4: 0.368
g* at which first harmonic vanishes = 5.26
thermal factor at 77 K, 3.0 T = 1.1e-29
depletion density (assumed) = 1.0e+11 cm^-2
normal masses: lowest valleys 0.92, other valleys 0.19 m_e
mean field in well = 0.247 MV/cm
constant-field well: next subband, same valleys = 51.4 meV above lowest
constant-field well: lowest subband, other valleys = 47.5 meV above lowest
oxide thickness = 50.0 nm; oxide field = 1.44 MV/cm
oxide part of gate voltage above threshold = 6.96 V
error in g from 0.2 V threshold error = 0.115
PASS
```
